# Correct average coating mass does not prove uniform powder coverage: a program that tests the result

```python
# Result under test: bulk analysis of a coated powder fixes only the mean
# coating mass. A fraction f of bare equal particles is hidden if the others
# carry 1/(1-f) times the mean mass. A surface signal can reveal the bare ones.
# R: core radius, t: coating thickness, lam: electron attenuation length (nm).
# w: coating mass fraction of powder. Core signals: per particle, bare = 1.
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq, linprog
from scipy.special import expn
from scipy.stats import norm, hypergeom

rng = np.random.default_rng(12)
R, t, lam = 250.0, 5.0, 2.5
rho_core, rho_coat = 2.2, 5.0       # g/cm3, rough silica and amorphous film
growth = 0.10                       # nm per cycle, rough
mass_Ga, mass_O = 69.723, 15.999    # g/mol
ga_in_oxide = 2 * mass_Ga / (2 * mass_Ga + 3 * mass_O)
nm3_to_cm3 = 1e-21


def thickness_for_mass(relative_mass):
    """Thickness when a particle has relative_mass times the target coat."""
    return np.cbrt(R**3 + relative_mass * ((R + t)**3 - R**3)) - R


def analyse_particles(thicknesses):
    """Ga mass fraction from radial integration over every particle."""
    core = coat = 0.0
    for thickness in thicknesses:
        core += rho_core * quad(lambda r: 4 * np.pi * r*r, 0, R)[0]
        coat += rho_coat * quad(lambda r: 4 * np.pi * r*r, R, R + thickness)[0]
    return ga_in_oxide * coat / (core + coat)


def infer_thickness(ga_fraction, density=rho_coat):
    coating_fraction = ga_fraction / ga_in_oxide
    ratio = coating_fraction / (1 - coating_fraction)
    return R * (np.cbrt(1 + ratio * rho_core / density) - 1)


nodes, weights = np.polynomial.legendre.leggauss(400)
mu, weights = (nodes + 1) / 2, weights / 2


def raw_core_signal(thickness, radius, length):
    th = np.asarray(thickness, dtype=float)[..., None]
    shell_path = np.sqrt((radius*mu)**2 + 2*radius*th + th**2) - radius*mu
    escape = 1 - np.exp(-2 * radius * mu / length)
    return 2 * np.sum(weights*mu*escape*np.exp(-shell_path/length), axis=-1)


def core_signal(thickness, radius=R, length=lam):
    return (raw_core_signal(thickness, radius, length)
            / raw_core_signal(0.0, radius, length))


# Bulk analysis of explicit particle lists with equal mean coating mass.
x = rho_coat * ((R + t)**3 - R**3) / (rho_core * R**3)
w = x / (1 + x)
ga_formula = ga_in_oxide * w
table = []
for bare_count in range(4):
    f = bare_count / 4
    thick = float(thickness_for_mass(1 / (1 - f)))
    particles = [0.0] * bare_count + [thick] * (4 - bare_count)
    ga = analyse_particles(particles)
    assert abs(ga / ga_formula - 1) < 1e-10
    assert abs(infer_thickness(ga) - t) < 1e-8
    signal = float(np.mean(core_signal(np.array(particles))))
    table.append((f, thick, ga, signal))
t_double = table[2][1]
assert abs(t_double - (2*t - 2*t*t/R)) < 0.02
ga_same_cycles = analyse_particles([0.0, t])
naive_ratio = ((R + 2*t)**3 - R**3) / (2 * ((R + t)**3 - R**3))
assert ga_same_cycles < 0.6 * ga_formula

# Greatest possible bare fraction, found by optimizing a mass distribution.
for mean, cap in [(1.0, 1.0), (0.98, 1.10), (1.0, 2.0)]:
    grid = np.linspace(0, cap, 101)
    cost = np.zeros(101)
    cost[0] = -1
    best = linprog(cost, A_eq=np.vstack([np.ones(101), grid]),
                   b_eq=[1, mean], bounds=(0, 1), method="highs")
    assert best.success and abs(-best.fun - (1 - mean / cap)) < 1e-6
bare_bound = 1 - 0.98 / 1.10

# Scatter of the measured mass fraction between simulated aliquots.
for f in (0.25, 0.5):
    number = 400
    coated = rng.binomial(number, 1 - f, size=40000)
    ratios = x * coated / ((1 - f) * number)
    measured = ratios / (1 + ratios)
    predicted = (1 - w) * np.sqrt(f / ((1 - f) * number))
    assert abs(np.std(measured) / np.mean(measured) / predicted - 1) < 0.03

# Emission from random points in a small sphere tests the chord integral.
r_small, t_small, l_small = 10.0, 3.0, 5.0
points = rng.normal(size=(400000, 3))
points /= np.linalg.norm(points, axis=1)[:, None]
points *= r_small * np.cbrt(rng.random(400000))[:, None]
rho2 = points[:, 0]**2 + points[:, 1]**2
path = np.sqrt((r_small + t_small)**2 - rho2) - points[:, 2]
monte = 4*np.pi*r_small**3/3 * np.mean(np.exp(-path / l_small))
chord = np.pi*r_small**2*l_small*raw_core_signal(t_small, r_small, l_small)
assert abs(monte / chord - 1) < 0.015
for thickness in (1.0, t, t_double):
    large = core_signal(thickness, radius=25000.0)
    assert abs(large / (2 * expn(3, thickness / lam)) - 1) < 0.003

# At fixed mean mass, every uneven distribution must raise the core signal.
uniform_signal, half_signal = table[0][3], table[2][3]
for _ in range(200):
    masses = rng.gamma(0.5, size=20)
    masses /= np.mean(masses)
    assert np.mean(core_signal(thickness_for_mass(masses))) > uniform_signal
apparent = brentq(lambda q: float(core_signal(q)) - half_signal, 0, 20)
assert apparent < t

# Lognormal radii: double each coat only on the larger or smaller half.
spread = 0.10


def coat_moment(low, high):
    def integrand(z):
        radius = R * np.exp(spread * z)
        return norm.pdf(z) * ((radius + t)**3 - radius**3)
    return quad(integrand, low, high)[0]


total = coat_moment(-8, 8)
large_ratio = 2 * coat_moment(0, 8) / total
small_ratio = 2 * coat_moment(-8, 0) / total
assert abs(large_ratio - 2 * norm.cdf(2 * spread)) < 0.01
assert abs(small_ratio - 2 * norm.cdf(-2 * spread)) < 0.01

# Number of imaged particles needed to find a bare one with 95% probability.
picks = {}
for f in (0.5, 0.05):
    n = int(np.ceil(np.log(0.05) / np.log(1 - f)))
    population = 1000000
    bare = round(f * population)
    assert hypergeom.pmf(0, population, bare, n) <= 0.05
    assert hypergeom.pmf(0, population, bare, n - 1) > 0.05
    picks[f] = n

core_mass = 4*np.pi*R**3/3 * rho_core * nm3_to_cm3
particle_mass = core_mass * (1 + x)
area_uniform = 4*np.pi*(R+t)**2 * 1e-18 / particle_mass
area_half = 2*np.pi*(R**2+(R+t_double)**2) * 1e-18 / particle_mass
assert abs(area_half / area_uniform - 1) < 0.001
aliquot_mg, clump_um, packing = 10.0, 100.0, 0.60
n_particles = aliquot_mg * 1e-3 / particle_mass
per_clump = packing * (clump_um * 1000 / (2 * (R + t)))**3
n_clumps = n_particles / per_clump
scatter_particles = 100 * (1 - w) / np.sqrt(n_particles)
scatter_clumps = 100 * (1 - w) / np.sqrt(n_clumps)

print(f"Core diameter: {2*R:.0f} nm; target thickness: {t:.1f} nm")
print(f"Core density: {rho_core:.1f} g/cm3; film: {rho_coat:.1f} g/cm3")
print(f"Atomic masses Ga, O: {mass_Ga:.3f}, {mass_O:.3f} g/mol")
print(f"Ga mass fraction in Ga2O3: {100*ga_in_oxide:.2f} %")
print(f"Core mass per particle: {core_mass*1e15:.2f} fg")
print(f"Mean coating mass per particle: {core_mass*x*1e15:.2f} fg")
print(f"Doubled coating mass: {2*core_mass*x*1e15:.2f} fg")
print(f"Coating/core mass ratio: {x:.4f}")
print(f"Coating mass fraction of powder: {100*w:.2f} %")
print("Bare %, coated thickness nm, Ga wt %, relative core signal:")
for f, thick, ga, signal in table:
    print(f"  {100*f:.0f}, {thick:.2f}, {100*ga:.3f}, {signal:.4f}")
print(f"Thickness inferred from half-bare bulk: "
      f"{infer_thickness(table[2][2]):.3f} nm")
print(f"Thin-coat estimate of doubled-mass coat: {2*t-2*t*t/R:.2f} nm")
print(f"Mass ratio if thickness is doubled instead: {naive_ratio:.4f}")
print(f"Growth per cycle: {growth:.2f} nm")
print(f"Cycles, uniform / half bare: {t/growth:.0f} / {t_double/growth:.0f}")
print(f"Ga, half bare at uniform cycle count: {100*ga_same_cycles:.2f} wt %")
print(f"External area, uniform: {area_uniform:.4f} m2/g")
print(f"External area, half bare: {area_half:.4f} m2/g")
print(f"Bare bound, mean 0.98 and cap 1.10: {100*bare_bound:.1f} %")
print(f"Attenuation length: {lam:.1f} nm")
print(f"Half-bare/uniform core signal ratio: {half_signal/uniform_signal:.2f}")
print(f"Apparent uniform thickness from core signal: {apparent:.2f} nm")
print(f"Flat-limit uniform core signal: {2*expn(3,t/lam):.4f}")
for length in (2.0, 3.0):
    su = float(core_signal(t, length=length))
    sh = (1 + float(core_signal(t_double, length=length))) / 2
    print(f"Core signals at {length:.1f} nm, uniform/half: {su:.4f} / {sh:.4f}")
print(f"Inferred thickness at film density 5.9 g/cm3: "
      f"{infer_thickness(ga_formula, 5.9):.2f} nm")
print(f"Lognormal size spread (log standard deviation): {spread:.2f}")
print(f"Total-coat ratio, larger half doubled: {large_ratio:.3f}")
print(f"Total-coat ratio, smaller half doubled: {small_ratio:.3f}")
print(f"Aliquot: {aliquot_mg:.0f} mg; particles: {n_particles:.2e}")
print(f"Clump diameter: {clump_um:.0f} um; packing fraction: {packing:.2f}")
print(f"Clumps in aliquot: {n_clumps:.2e}")
print(f"Relative Ga scatter, mixed particles: {scatter_particles:.2e} %")
print(f"Relative Ga scatter, whole clumps: {scatter_clumps:.2f} %")
print(f"Same for 0.1 mg aliquots: {scatter_clumps*np.sqrt(100):.1f} %")
print(f"Images for 95% detection, 50% bare: {picks[0.5]} particles")
print(f"Images for 95% detection, 5% bare: {picks[0.05]} particles")
print("all good")
```

It prints:

```
Core diameter: 500 nm; target thickness: 5.0 nm
Core density: 2.2 g/cm3; film: 5.0 g/cm3
Atomic masses Ga, O: 69.723, 15.999 g/mol
Ga mass fraction in Ga2O3: 74.39 %
Core mass per particle: 143.99 fg
Mean coating mass per particle: 20.03 fg
Doubled coating mass: 40.06 fg
Coating/core mass ratio: 0.1391
Coating mass fraction of powder: 12.21 %
Bare %, coated thickness nm, Ga wt %, relative core signal:
  0, 5.00, 9.085, 0.0615
  25, 6.62, 9.085, 0.2709
  50, 9.81, 9.085, 0.5031
  75, 18.93, 9.085, 0.7500
Thickness inferred from half-bare bulk: 5.000 nm
Thin-coat estimate of doubled-mass coat: 9.80 nm
Mass ratio if thickness is doubled instead: 1.0200
Growth per cycle: 0.10 nm
Cycles, uniform / half bare: 50 / 98
Ga, half bare at uniform cycle count: 4.84 wt %
External area, uniform: 4.9819 m2/g
External area, half bare: 4.9800 m2/g
Bare bound, mean 0.98 and cap 1.10: 10.9 %
Attenuation length: 2.5 nm
Half-bare/uniform core signal ratio: 8.19
Apparent uniform thickness from core signal: 1.04 nm
Flat-limit uniform core signal: 0.0603
Core signals at 2.0 nm, uniform/half: 0.0332 / 0.5010
Core signals at 3.0 nm, uniform/half: 0.0935 / 0.5067
Inferred thickness at film density 5.9 g/cm3: 4.25 nm
Lognormal size spread (log standard deviation): 0.10
Total-coat ratio, larger half doubled: 1.157
Total-coat ratio, smaller half doubled: 0.843
Aliquot: 10 mg; particles: 6.10e+10
Clump diameter: 100 um; packing fraction: 0.60
Clumps in aliquot: 1.35e+04
Relative Ga scatter, mixed particles: 3.56e-04 %
Relative Ga scatter, whole clumps: 0.76 %
Same for 0.1 mg aliquots: 7.6 %
Images for 95% detection, 50% bare: 5 particles
Images for 95% detection, 5% bare: 59 particles
all good
```
